\section*{Potential of a Point-Charge Defect in an Anisotropic Dielectric Crystal, part 2}

We seek the potential $\phi$ of a static point charge $q$ (a charged vacancy) at the origin of an infinite, homogeneous crystal without mobile carriers. SI units are used, $e$ is the elementary charge, $\mathbf E=-\nabla\phi$, and $\phi\to0$ far away. The relative static permittivity tensor $\varepsilon$ (electronic and ionic parts) is symmetric, with positive eigenvalues $\varepsilon_i$ along the principal axes. $P$ denotes polarization; a uniform spontaneous part drops out of Gauss's law, and $\mathbf D$ is the part linear in $\mathbf E$. The field equation is
\begin{equation}
\nabla\cdot(\varepsilon\nabla\phi)=\sum_{ij}\varepsilon_{ij}\,\partial_i\partial_j\phi=-\frac{q}{\varepsilon_0}\,\delta(\mathbf r).
\label{eq:field}
\end{equation}
With $s^2=\mathbf r\cdot\varepsilon^{-1}\mathbf r$, its solution gives
\begin{align}
\mathbf E&=-\frac{d\phi}{ds}\nabla s=\frac{q}{4\pi\varepsilon_0\sqrt{\det\varepsilon}}\;\frac{\varepsilon^{-1}\mathbf r}{s^3},
\label{eq:E}\\
\mathbf D&=\varepsilon_0\,\varepsilon\,\mathbf E=\frac{q}{4\pi\sqrt{\det\varepsilon}}\;\frac{\mathbf r}{s^3}.
\label{eq:D}
\end{align}
The amplitude $\tilde\phi(\mathbf k)$ is defined by $\phi(\mathbf r)=\int\frac{d^3k}{(2\pi)^3}\,\tilde\phi(\mathbf k)\,e^{i\mathbf k\cdot\mathbf r}$, and
\begin{equation}
\tilde\phi(\mathbf k)=\frac{q}{\varepsilon_0\,\mathbf k\cdot\varepsilon\,\mathbf k}.
\label{eq:phik}
\end{equation}
For $\mathbf r=r\,\mathbf n$, with unit vectors $\mathbf n$ and $\hat{\mathbf k}$ and $\psi$ the angle around the circle perpendicular to $\mathbf n$, this leads to the "circle average"
\begin{equation}
\phi(r\mathbf n)=\frac{q}{4\pi\varepsilon_0 r}\left[\frac1{2\pi}\oint_{\hat{\mathbf k}\perp\mathbf n}\frac{d\psi}{\hat{\mathbf k}\cdot\varepsilon\hat{\mathbf k}}\right].
\label{eq:circle}
\end{equation}
The bracket equals $1/\varepsilon_{\rm eff}(\mathbf n)$.

The first four lines of the closing table are checks of these results, made not for rutile but for the test tensor
\begin{equation}
\varepsilon=\begin{pmatrix}5&1&0.5\\1&3&-0.7\\0.5&-0.7&8\end{pmatrix}
\label{eq:tensor}
\end{equation}
They test the field equation integrated against a Gaussian (the weak form), the flux of $\mathbf D$ through spheres with the charge inside and outside, and the circle average in eight random directions.

\section{A vacancy in rutile, and where the formula fails}

The charge $q$ sits at the origin of a crystal with relative static permittivity tensor $\varepsilon$. The first half gave, with $s=\sqrt{\mathbf r\cdot\varepsilon^{-1}\mathbf r}$ and a unit vector $\mathbf n=\mathbf r/r$,
\begin{equation}
\phi=\frac{q}{4\pi\varepsilon_0\sqrt{\det\varepsilon}\,s}=\frac{q}{4\pi\varepsilon_0\varepsilon_{\rm eff}(\mathbf n)\,r},\qquad
\mathbf E=\frac{q\,\varepsilon^{-1}\mathbf r}{4\pi\varepsilon_0\sqrt{\det\varepsilon}\,s^3}.
\label{eq:recall}
\end{equation}
The displacement $\mathbf D$ is parallel to $\mathbf r$. The inverse $1/\varepsilon_{\rm eff}(\mathbf n)$ is the mean of $1/(\hat{\mathbf k}\cdot\varepsilon\hat{\mathbf k})$ over unit wave vectors $\hat{\mathbf k}$ perpendicular to $\mathbf n$. In the coordinates $\mathbf s=\varepsilon^{-1/2}\mathbf r$, the operator $\nabla\cdot\varepsilon\nabla$ is the ordinary Laplacian $\nabla_s^2$.

\medskip
\textbf{Q:} Does any of this matter in a capacitor material?

\textbf{A:} Take a doubly positive oxygen vacancy, $q=2e$, in rutile TiO$_2$, a candidate dielectric for memory capacitors. Rough room-temperature permittivities are $\varepsilon_a=90$ perpendicular to the tetragonal $c$ axis and $\varepsilon_c=170$ along it. For a direction at angle $\theta$ from $c$, $\det\varepsilon=\varepsilon_a^2\varepsilon_c$ and $\mathbf n\cdot\varepsilon^{-1}\mathbf n=\sin^2\theta/\varepsilon_a+\cos^2\theta/\varepsilon_c$, so
\begin{equation}
\varepsilon_{\rm eff}(\theta)=\sqrt{\varepsilon_a\left(\varepsilon_c\sin^2\theta+\varepsilon_a\cos^2\theta\right)} .
\label{eq:uni}
\end{equation}
This is $90$ along $c$, $108$ at $45^\circ$, and $\sqrt{90\times170}=124$ across $c$. With $e/(4\pi\varepsilon_0)=1.440$~V\,nm, the potentials at $r=2$~nm are
\begin{align}
\phi(0^\circ)&=\frac{2\times1.440\ \text{V\,nm}}{90\times2\ \text{nm}}=16.0\ \text{mV},\\
\phi(45^\circ)&=13.3\ \text{mV},\qquad \phi(90^\circ)=11.6\ \text{mV}.
\end{align}

\textbf{Q:} The potential is highest along the axis that polarizes best. That looks backwards.

\textbf{A:} Look at the displacement. At fixed $r$ its strength varies as $s^{-3}$, so along $c$ it exceeds the value across $c$ by $(\varepsilon_c/\varepsilon_a)^{3/2}$. The easy axis draws the flux. The field is $D/(\varepsilon_0\varepsilon_c)$ on one axis and $D/(\varepsilon_0\varepsilon_a)$ on the other, which removes one power of the ratio and leaves $\sqrt{\varepsilon_c/\varepsilon_a}=1.37$ in favour of $c$. The computed fields are $0.080$ and $0.058$~MV/cm.

\textbf{Q:} And at $45^\circ$, which way does the field point?

\textbf{A:} Along $\varepsilon^{-1}\mathbf r$, at an angle $\alpha$ from $c$ with $\tan\alpha=(\varepsilon_c/\varepsilon_a)\tan\theta=170/90$. That gives $\alpha=62^\circ$, so the field leans by $17^\circ$ towards the axis of low permittivity. Its strength is $0.070$~MV/cm.

\textbf{Q:} My device model accepts only a single number for the permittivity. Which one should I give it?

\textbf{A:} No single number serves all directions. The mean of the three eigenvalues is $117$. Relative to the tensor result, it makes the potential $23\%$ too low along $c$ and $6\%$ too high across it. Inserting $\varepsilon_c$ for the direction $c$ makes it $47\%$ too low there.

If you need the potential averaged over directions at fixed $r$, the scalar follows from the circle average. Averaging over all $\mathbf n$ spreads $\hat{\mathbf k}$ evenly over the sphere, because no direction is preferred in the construction. With $\mu$ the cosine between $\hat{\mathbf k}$ and $c$, and $\Delta=\varepsilon_c-\varepsilon_a>0$,
\begin{equation}
\left\langle\frac1{\varepsilon_{\rm eff}}\right\rangle=\int_0^1\frac{d\mu}{\varepsilon_a+\Delta\mu^2}
=\frac{\arctan\sqrt{\Delta/\varepsilon_a}}{\sqrt{\varepsilon_a\Delta}} .
\end{equation}
For $\Delta=80$ the inverse of this average is $112$. The cube root of the determinant, $111$, lies close to it but is a different function. With $x=\Delta/\varepsilon_a$, the inverse of the average is $\varepsilon_a(1+x/3-4x^2/45+\dots)$ and the cube root is $\varepsilon_a(1+x/3-x^2/9+\dots)$. The mean of the eigenvalues, $\varepsilon_a(1+x/3)$, shares the first-order term but lacks the second, and at $x=0.89$ that costs $4\%$.

\textbf{Q:} What does the anisotropy do to an electron near the vacancy?

\textbf{A:} Its potential energy is $-e\phi$, and the surfaces of constant energy are the ellipsoids $s=\text{const}$, with semi-axes proportional to $\sqrt{\varepsilon_i}$. At 300~K the thermal energy $k_{\rm B}T$ is $25.9$~meV. The distance at which $e\phi$ equals it is
\begin{equation}
r_T(\mathbf n)=\frac{2\times1.440\ \text{V\,nm}}{\varepsilon_{\rm eff}(\mathbf n)\times0.0259\ \text{V}},
\end{equation}
about $1.2$~nm along $c$ and $0.9$~nm across it. This is a classical estimate. For an electron of free mass the thermal wavelength at 300~K is $4.3$~nm, longer than $r_T$, so the picture fits only a heavy, localized carrier such as a small polaron. These distances are also where linear response begins to fail, as shown below.

\textbf{Q:} A capacitor has electrodes. Your crystal is infinite.

\textbf{A:} Grounded electrodes lower the potential, noticeably even at 2~nm. Take a film of thickness $L=20$~nm between grounded metal plates, with $c$ along the normal and the vacancy at mid-film. Reflection in a plate leaves this tensor unchanged, so mirror images work: charges $(-1)^m q$ at heights $mL$ from the vacancy, for all nonzero integers $m$. On the plate at height $L/2$, charges $m$ and $1-m$ are equally distant and opposite, so the potential vanishes there; the other plate follows by symmetry. The images lie along $c$, so near the vacancy they act through $\varepsilon_{\rm eff}=\varepsilon_a$, and to leading order in $r/L$
\begin{equation}
\delta\phi\simeq\frac{q}{4\pi\varepsilon_0\varepsilon_a}\;2\sum_{m=1}^\infty\frac{(-1)^m}{mL}
=-\frac{q}{4\pi\varepsilon_0\varepsilon_a}\;\frac{2\ln2}{L}.
\label{eq:image}
\end{equation}
Relative to the potential along $c$ this is $-2\ln2\,(r/L)=-14\%$ at 2~nm. The full image sum gives $-14.0\%$ along $c$ and $-18.8\%$ across it, where the unperturbed potential is smaller. These values are for ideal metals. A real interface has a finite capacitance $\varepsilon_0/\lambda$ per area, which to leading order replaces $L$ by $L+2\varepsilon_c\lambda$; an assumed $\lambda=0.015$~nm already turns the $14\%$ into $11\%$. If $c$ is oblique to the plates, neither normal nor parallel to them, the mirror symmetry is lost and the images no longer lie on the normal $\hat{\mathbf z}$. The plates are still parallel planes in the coordinates $\mathbf s$, so images work there; mapped back, they sit at $mL\,\varepsilon\hat{\mathbf z}/\varepsilon_{zz}$.

\textbf{Q:} Leaky films also contain electrons.

\textbf{A:} Let their mean density be $n_e$, balanced by a fixed uniform background. If $e\phi\ll k_{\rm B}T$ and the electrons are nondegenerate, their density rises by $n_e e\phi/k_{\rm B}T$. Their charge density $-n_ee^2\phi/k_{\rm B}T$ enters the field equation, which away from the vacancy reads
\begin{equation}
\nabla_s^2\phi=\kappa^2\phi,\qquad \kappa^2=\frac{n_ee^2}{\varepsilon_0k_{\rm B}T}.
\end{equation}
The decaying solution is the earlier potential times $e^{-\kappa s}$, as substitution of $e^{-\kappa s}/s$ confirms. Along principal axis $i$ the screening length is $\sqrt{\varepsilon_i}/\kappa$. For an assumed $n_e=10^{17}$~cm$^{-3}$ it is $49$~nm along $c$ and $36$~nm across, and the potential at 2~nm falls by $4\%$ and $5\%$. These reductions are for the infinite crystal. Both lengths exceed the film thickness, so between the grounded plates of the 20~nm film the electrodes do most of the screening, and the electrons lower the potential at 2~nm by only about $0.4\%$ and $0.5\%$. With the free-electron mass, the density is $0.004$ of the effective density of band states, so degeneracy is no concern. The linearization is strained near the vacancy: at 2~nm along $c$, $e\phi/k_{\rm B}T=16.0/25.9=0.6$. That region holds few electrons at this density, so unless one is trapped the percentages shift by only a few tenths of a point.

\textbf{Q:} A constant permittivity of 170 is itself suspicious in a strong field.

\textbf{A:} A one-component model shows the size. Along $c$ let
\begin{equation}
E=\frac{P}{\varepsilon_0\chi}+\beta P^3,\qquad
\varepsilon_c(E)=1+\frac1{\varepsilon_0}\frac{dP}{dE}=1+\frac{1}{\chi^{-1}+3\varepsilon_0\beta P^2},
\end{equation}
with $\chi=\varepsilon_c-1$ at zero field. I assume $\beta=10^{10}$~V\,m$^5$/C$^3$ as an order of magnitude; it is not a measured value for rutile. A bias of 1~V across 20~nm is $0.50$~MV/cm and lowers $\varepsilon_c$ from $170$ to about $140$. With $\varepsilon_a$ held fixed, the infinite-crystal potential across $c$ rises by $\sqrt{170/140}-1\approx10\%$ (about $13\%$ once the images in the plates are included), while the potential along $c$ does not change to first order in the vacancy's own field, because $\varepsilon_c$ does not enter it.

The vacancy's own field, evaluated along $c$ with the linear formula, lowers $\varepsilon_c$ by $0.6\%$ at 2~nm and by $10\%$ at about $1$~nm. Closer in, linear response is not safe in this model.

\textbf{Q:} And the temperature of use?

\textbf{A:} Multiply the whole tensor by a factor $c_T$. Then $\sqrt{\det\varepsilon}$ scales as $c_T^{3/2}$ and $s$ as $c_T^{-1/2}$, so $\phi$ scales as $1/c_T$. With a rough coefficient of $-10^{-3}$ per kelvin for all components, warming from 300 to 358~K raises $\phi$ by $6\%$.

\textbf{Q:} At short distances a continuum cannot respond as if it were structureless.

\textbf{A:} Then the permittivity depends on wavelength. Take an isotropic model in which the slow ionic part fades beyond a wave number $1/\xi$:
\begin{equation}
\varepsilon(k)=\varepsilon_\infty+\frac{\varepsilon_{\rm s}-\varepsilon_\infty}{1+\xi^2k^2}
=\frac{\varepsilon_{\rm s}+\varepsilon_\infty\xi^2k^2}{1+\xi^2k^2}.
\end{equation}
With $\ell=\xi\sqrt{\varepsilon_\infty/\varepsilon_{\rm s}}$, inversion gives
\begin{equation}
\frac1{\varepsilon(k)}=\frac1{\varepsilon_\infty}-\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_{\rm s}}\right)\frac{1}{1+\ell^2k^2}.
\end{equation}
Divide by $k^2$ and use $\frac{1}{k^2(1+\ell^2k^2)}=\frac1{k^2}-\frac1{k^2+\ell^{-2}}$. The two terms transform to $1/(4\pi r)$ and $e^{-r/\ell}/(4\pi r)$, so
\begin{equation}
\phi=\frac{q}{4\pi\varepsilon_0\varepsilon_{\rm s}r}\left[1+\left(\frac{\varepsilon_{\rm s}}{\varepsilon_\infty}-1\right)e^{-r/\ell}\right].
\end{equation}
With $\varepsilon_{\rm s}=111$, a rough electronic value $\varepsilon_\infty=7$ and an assumed $\xi=0.4$~nm, $\ell=0.10$~nm. The excess is $10\%$ at $0.5$~nm and negligible at 2~nm. It depends exponentially on the assumed $\xi$: at $0.5$~nm it is $2\%$ for $\xi=0.3$~nm and $28\%$ for $\xi=0.5$~nm, and at 2~nm it stays below $1\%$ as long as $\xi\lesssim1$~nm. At the nearest atoms one needs an atomistic calculation.

\textbf{Q:} Can I carry the formula over to ferroelectric hafnia?

\textbf{A:} As an approximation. A polar crystal is piezoelectric, so the field of the defect strains it. Let $C_{ijkl}$ be the elastic and $e_{kij}$ the piezoelectric constants, and suppose the defect exerts no direct elastic force. With elastic displacement $\mathbf u$, the stress is $\sigma_{ij}=\sum_{kl}C_{ijkl}\,\partial_l u_k+\sum_k e_{kij}\,\partial_k\phi$, and the strain adds $\sum_{ij}e_{kij}\,\partial_j u_i$ to $D_k$. Equilibrium requires $\sum_j\partial_j\sigma_{ij}=0$. For a plane wave with displacement amplitude $\mathbf u$, define $\Gamma_{ik}=\sum_{jl}C_{ijkl}k_jk_l$ and $g_i=\sum_{jk}e_{kij}k_kk_j$. Force balance reads $\Gamma\mathbf u+\mathbf g\tilde\phi=0$, and Gauss's law reads $\varepsilon_0\,\mathbf k\cdot\varepsilon\mathbf k\,\tilde\phi-\mathbf g\cdot\mathbf u=q$. Eliminating $\mathbf u$,
\begin{equation}
\tilde\phi=\frac{q}{\varepsilon_0\,\mathbf k\cdot\varepsilon\,\mathbf k+\mathbf g\cdot\Gamma^{-1}\mathbf g},
\end{equation}
with $\varepsilon$ taken at fixed strain. The added term scales as $k^2$ but is in general a ratio of polynomials, not a quadratic form, so no tensor reproduces it. The circle average survives with the new denominator. For round values $e=1$~C/m$^2$, $C=300$~GPa and $\varepsilon=30$, the term is of order $e^2/(C\varepsilon_0\varepsilon)\approx1\%$ of the dielectric one; a softer shear constant of 100~GPa in place of $C$ would give about $4\%$. Rutile has inversion symmetry, which forbids this coupling.

\textbf{Q:} How close is your example to a real capacitor?

\textbf{A:} The permittivities are rough crystal values, and a thin film may differ through its texture and interfaces. Capacitors in dense memories use thinner dielectrics than 20~nm. At $L=10$~nm, equation \eqref{eq:image} gives a reduction of about $28\%$ along $c$ at 2~nm for ideal metal plates (the full image sum gives $29\%$), so the infinite-crystal result is then only a rough guide. The charge state matters more still: a vacancy that has trapped one electron close by has $q=e$, and the potential farther out is halved. The potentials of about $16$ and $12$~mV are therefore those of an isolated, fully ionized vacancy in an unbiased crystal. The numerical output lists the values with their inputs.

\section*{Table of computed values}
\begin{verbatim}
Weak-form ratio, should be 1: 1.00000000
D flux/q, charge inside: 1.0000000
D flux/q, charge outside: -1.8e-10
Largest circle-average mismatch: 6.7e-16
Rough permittivity perpendicular to c: 90
Rough permittivity along c: 170
Vacancy charge: +2 e; distance: 2.0 nm
e/(4 pi eps0): 1.43996 V nm
Square root of det eps: 1173.46
0 deg from c: scaled distance 0.15339 nm, eps_eff 90.00
   potential 16.000 mV, field 0.0800 MV/cm at 0.00 deg
45 deg from c: scaled distance 0.18436 nm, eps_eff 108.17
   potential 13.312 mV, field 0.0696 MV/cm at 62.10 deg
90 deg from c: scaled distance 0.21082 nm, eps_eff 123.69
   potential 11.641 mV, field 0.0582 MV/cm at 90.00 deg
Scalar eps giving the direction average: 112.24
Trace/3: 116.67; cube root of det: 111.25
Error of trace/3 potential along c: -22.9 %
Error of trace/3 potential across c: 6.0 %
Error along c if eps_c is used there: -47.1 %
Thermal energy at 300 K: 25.85 meV
Distance where e*phi = kT, along c: 1.238 nm
Distance where e*phi = kT, across c: 0.901 nm
Film thickness: 20 nm, vacancy at mid-film
Electrodes change phi along c: -14.0 %
Electrodes change phi across c: -18.8 %
Assumed electron density: 1e+17 cm^-3
Density / band states (free mass): 0.0040
Debye length along c: 49.3 nm, phi change -4.0 %
Debye length across c: 35.9 nm, phi change -5.4 %
Assumed cubic coefficient: 1e+10 V m^5/C^3
Field of 1 V bias: 0.50 MV/cm
eps along c under this bias: 139.7
Bias changes phi across c: 10.3 %
Own field lowers eps_c at 2 nm by: 0.63 %
Own field lowers eps_c by 10 % at: 0.96 nm
Rough temperature coefficient of eps: -1e-03 per K
Heating to 358 K changes phi: 6.2 %
Rough electronic permittivity: 7
Assumed correlation length: 0.4 nm; decay length 0.100 nm
Nonlocal excess of phi at 0.5 nm: 10.2 %
Nonlocal excess of phi at 2 nm: 3.3e-06 %
\end{verbatim}
